\section*{Why Restricted MP2 Falls Linearly for Stretched Minimal-Basis H2}

\section{The decision and the answer}

Anyone computing a bond-breaking curve with second-order M{\o}ller--Plesset theory (MP2) must decide whether to keep the restricted Hartree--Fock (RHF) reference as the bond is stretched, or to change the reference or the method. For H$_2$ in the STO-3G basis, the RHF+MP2 energy is $-1.130$ hartree at $R=1.4$ bohr, peaks at $-0.853$ near 4.6 bohr, is $-0.858$ at 5 bohr, and is down to $-1.8835$ at 20 bohr. Two separate atoms in the same basis have energy $-0.933$ hartree. The stretched part of this curve cannot be used.

The cause can be found by taking the MP2 energy apart. It is a squared coupling divided by an energy cost. At large $R$ the coupling tends to a constant while the cost closes as $1/R$, so the quotient grows as $R$.

Atomic units are used. Each atom carries one real, normalised s function of fixed shape, $a$ or $b$, with overlap $S=\langle a|b\rangle$. Two-electron integrals are written
\begin{equation}
(pq|rs)=\iint \frac{p(\mathbf r_1)q(\mathbf r_1)\,r(\mathbf r_2)s(\mathbf r_2)}{r_{12}}\,d\mathbf r_1 d\mathbf r_2 .
\end{equation}
The on-site repulsion is $U=(aa|aa)$, and $E_{\rm at}$ is the energy of one atom in this basis. ``Large $R$'' means that terms which vanish with the overlap and mutual penetration of the two atomic densities are dropped, while powers of $1/R$ are kept.

\section{The second-order energy has one term}

With one function per atom there is one orbital of each parity, so symmetry fixes both:
\begin{equation}
g=\frac{a+b}{\sqrt{2(1+S)}},\qquad u=\frac{a-b}{\sqrt{2(1-S)}} .
\end{equation}
The reference $\Phi_0$ has both electrons in $g$. Single excitations $g\to u$ are odd under inversion and do not couple to the even $\Phi_0$. The double excitation $\Phi_2$, with both electrons in $u$, remains. The two configurations differ in two orbitals, so one-electron operators do not connect them, and
\begin{equation}
\langle\Phi_0|H|\Phi_2\rangle=(gu|gu)\equiv K .
\end{equation}
This is the exchange integral between the two \emph{molecular} orbitals. The exchange integral between the atomic functions, $(ab|ab)$, is a different quantity and vanishes at large $R$.

The zeroth-order Hamiltonian is the sum of Fock operators. It gives $\Phi_0$ the energy $2\varepsilon_g$ and $\Phi_2$ the energy $2\varepsilon_u$. With $\Delta=\varepsilon_u-\varepsilon_g$ and $D=2\Delta$,
\begin{equation}
E_2=\frac{K^2}{2\varepsilon_g-2\varepsilon_u}=-\frac{K^2}{D}=-\frac{K^2}{2\Delta}.
\label{eq:e2}
\end{equation}

\section{First contribution: the coupling}

When $S\to0$ and the product $ab$ is negligible,
\begin{equation}
gu=\tfrac12(a^2-b^2),\qquad g^2=u^2=\tfrac12(a^2+b^2).
\end{equation}
Two separated spherical unit charges repel as point charges, so $(aa|bb)=1/R$. Therefore
\begin{align}
K&=\tfrac14\left[(aa|aa)+(bb|bb)-2(aa|bb)\right]=\tfrac12\left(U-\frac1R\right),\label{eq:K}\\
J&=\tfrac14\left[(aa|aa)+(bb|bb)+2(aa|bb)\right]=\tfrac12\left(U+\frac1R\right),\label{eq:J}
\end{align}
where $J$ is the common limit of $J_{gg}=(gg|gg)$, $J_{uu}=(uu|uu)$ and $J_{gu}=(gg|uu)$.

The coupling does not die when the atoms separate, because $gu$ keeps a charge of magnitude one half on each atom, and each half repels itself. In STO-3G, $U=0.7746$ hartree, so $K$ tends to $0.387$; at 20 bohr it is $0.362$.

\section{Second contribution: the gap}

An electron in $g$ is repelled by its partner of opposite spin. An electron placed in the empty orbital $u$ is repelled by both electrons in $g$ and has exchange with the one of its own spin. With $h$ the kinetic energy plus the attraction to both nuclei,
\begin{equation}
\varepsilon_g=h_{gg}+J_{gg},\qquad \varepsilon_u=h_{uu}+2J_{gu}-K,
\end{equation}
\begin{equation}
\Delta=\underbrace{(h_{uu}-h_{gg})}_{\text{one-electron}}+\underbrace{(2J_{gu}-J_{gg})}_{\text{Coulomb}}-\underbrace{K}_{\text{exchange}} .
\end{equation}
The STO-3G values, in hartree, are as follows. The Coulomb column is obtained from the other three, and last digits may disagree by rounding.

\begin{center}
\begin{tabular}{rrrrr}
$R$/bohr & one-el. & Coulomb & $-K$ & $\Delta$\\
1.4 & 0.7772 & 0.6525 & $-0.1813$ & 1.2485\\
5 & 0.0354 & 0.4937 & $-0.2877$ & 0.2414\\
10 & 0.0001 & 0.4373 & $-0.3373$ & 0.1001\\
20 & 0.0000 & 0.4123 & $-0.3623$ & 0.0500
\end{tabular}
\end{center}

Near equilibrium the one-electron splitting is the largest part. It depends on the overlap of $a$ and $b$ and has practically gone by 10 bohr. What is left is a difference of two large numbers, which (\ref{eq:K}) and (\ref{eq:J}) give as
\begin{equation}
\Delta=J-K=\tfrac12\left(U+\frac1R\right)-\tfrac12\left(U-\frac1R\right)=\frac1R .
\label{eq:gap}
\end{equation}

The separate orbital energies show what cancels. At large $R$, $h_{gg}=h_{uu}=E_{\rm at}-1/R$, where $-1/R$ is the attraction to the other nucleus. Then
\begin{align}
\varepsilon_g&=E_{\rm at}-\frac1R+\tfrac12\left(U+\frac1R\right)=E_{\rm at}+\frac U2-\frac1{2R},\\
\varepsilon_u&=E_{\rm at}-\frac1R+\left(U+\frac1R\right)-\tfrac12\left(U-\frac1R\right)=E_{\rm at}+\frac U2+\frac1{2R}.
\end{align}
The electron in $g$ meets half an electron on each atom, at an on-site cost of $U/2$. The electron in $u$ meets a whole one, at a cost of $U$, and exchange removes half of that. The on-site costs are therefore equal. The intersite terms are not, because $gu$ has opposite signs on the two atoms, and their difference is $1/R$. With $E_{\rm at}=-0.4666$ hartree, the formulas give $-0.104$ and $-0.054$ hartree at 20 bohr, in agreement with the computed orbital energies.

\section{The two contributions together}

Inserting (\ref{eq:K}) and (\ref{eq:gap}) into (\ref{eq:e2}) gives
\begin{align}
E_2&=-\frac R2\cdot\frac14\left(U-\frac1R\right)^2=-\frac{(UR-1)^2}{8R}\nonumber\\
&=-\frac{U^2}{8}R+\frac U4-\frac1{8R}.
\label{eq:law}
\end{align}
The linear term is the square of the limiting coupling, $(U/2)^2$, divided by the closing denominator $D=2/R$. The other two terms come from the $1/R$ correction to $K$. At 20 bohr the three terms are
\begin{equation}
-1.5000+0.1937-0.0063=-1.3126\ \text{hartree},
\end{equation}
which is the computed MP2 energy to the digits shown. The law belongs to the stretched region: at 10 bohr it is off by about $0.1\%$ of $E_2$, at 5 bohr by $20\%$, and at 1.4 bohr it gives $-0.0006$ hartree against the computed $-0.0132$.

The limiting slope $-U^2/8$ is $-0.0750$ hartree/bohr, or $-3.86$ eV/{\AA}. Between 40 and 80 bohr the constant $U/4$ drops out of the difference, and (\ref{eq:law}) predicts the mean slope
\begin{equation}
-\frac{U^2}{8}+\frac{1}{8\cdot40\cdot80}=-0.07500+0.00004=-0.07496\ \text{hartree/bohr},
\end{equation}
as computed. A second basis, with a single Gaussian on each atom, has $U=0.6002$ hartree and a computed MP2 slope between 40 and 80 bohr of $-0.04499$ hartree/bohr. The two computed slopes are in the ratio $0.60$, and so are the values of $U^2$. With one fixed function per atom, the basis enters the slope through $U$. The STO-3G slope is not a converged property of H$_2$: in cc-pVDZ, cc-pVTZ and aug-cc-pVDZ the gap at 80 bohr is still $1/R$, but the slope between 40 and 80 bohr is $-0.037$, $-0.035$ and $-0.033$ hartree/bohr, about half the STO-3G value. These slopes match $-U^2/8$ when $U$ is taken from the relaxed orbitals as $2K+1/R$, which gives $0.51$--$0.55$ hartree.

The RHF energy does not offset the fall. Including the nuclear repulsion,
\begin{equation}
E_{\rm RHF}=2h_{gg}+J_{gg}+\frac1R=2E_{\rm at}+\frac U2-\frac1{2R},
\label{eq:rhf}
\end{equation}
which is too high by $U/2$ in the limit but finite. Adding (\ref{eq:law}),
\begin{equation}
E_{\rm RHF}+E_2=2E_{\rm at}+\frac{3U}4-\frac{U^2}{8}R-\frac5{8R},
\end{equation}
which has no lower bound as $R$ grows.

\section{What the correct energy does}

Full configuration interaction (full CI) is exact within the basis, though the minimal basis itself leaves out all radial and angular flexibility of the atoms. The true difference between the diagonal energies of the two configurations is
\begin{equation}
\langle\Phi_2|H|\Phi_2\rangle-\langle\Phi_0|H|\Phi_0\rangle=2(h_{uu}-h_{gg})+J_{uu}-J_{gg}\equiv D+W .
\end{equation}
Subtracting $D=2(h_{uu}-h_{gg})+4J_{gu}-2K-2J_{gg}$ leaves
\begin{equation}
W=J_{gg}+J_{uu}-4J_{gu}+2K\;\longrightarrow\;-2J+2K=-\frac2R=-D .
\end{equation}
At large $R$ the two configurations are thus degenerate. Relative to $E_{\rm RHF}$, the correlation energy is the lower eigenvalue of a $2\times2$ matrix with diagonal $0,\,D+W$ and off-diagonal $K$:
\begin{equation}
E_{\rm corr}=\frac{D+W}2-\sqrt{\left(\frac{D+W}2\right)^2+K^2}\;\longrightarrow\;-K .
\end{equation}
Added to (\ref{eq:rhf}), $-K=-U/2+1/(2R)$ gives $2E_{\rm at}$, the energy of two atoms.

A vanishing energy difference is therefore harmless when the two states are mixed by diagonalisation. The first row of the eigenvalue problem, $Kc_2=E_{\rm corr}c_0$, gives $c_2/c_0=-1$. Perturbation theory instead assigns $\Phi_2$ the first-order amplitude $-K/D$, of magnitude
\begin{equation}
\frac KD=\tfrac12\left(U-\frac1R\right)\frac R2=\frac{UR-1}4 ,
\end{equation}
which is $3.6$ at 20 bohr and keeps growing.

\section{Does third order help?}

The first-order wavefunction is $-(K/D)\Phi_2$, and the perturbation shifts $\Phi_2$ relative to $\Phi_0$ by $W$, which is negative at all the distances tabulated. Hence
\begin{equation}
E_3=\frac{K^2W}{D^2}\;\longrightarrow\;-\frac{K^2}{D}=E_2 .
\end{equation}
MP3 doubles the linear fall. Energies in hartree:

\begin{center}
\begin{tabular}{rrrr}
$R$/bohr & $E_2$ & $E_2+E_3$ & full CI\\
1.4 & $-0.013$ & $-0.018$ & $-0.021$\\
3 & $-0.052$ & $-0.081$ & $-0.100$\\
5 & $-0.171$ & $-0.313$ & $-0.248$\\
10 & $-0.568$ & $-1.136$ & $-0.337$\\
20 & $-1.313$ & $-2.625$ & $-0.362$
\end{tabular}
\end{center}

Summing further orders does not cure this. If the perturbation is scaled by $\lambda$, the matrix has diagonal $0,\,D+\lambda W$ and off-diagonal $\lambda K$, apart from a common shift linear in $\lambda$. Its eigenvalues contain $\sqrt{(D+\lambda W)^2+4\lambda^2K^2}$, which has branch points where $D+\lambda W=\pm2i\lambda K$, that is, at
\begin{equation}
|\lambda|=\frac{D}{\sqrt{W^2+4K^2}}\;\longrightarrow\;\frac{D}{\sqrt{D^2+4K^2}}<1 .
\end{equation}
The physical value $\lambda=1$ lies outside this radius, so at large $R$ the series diverges. At 20 bohr the radius is $0.14$. With the computed STO-3G values of $D$, $W$ and $K$, the radius falls below one at $3.9$ bohr, where $K/D$ is only $0.36$.

\section{Changing the reference}

An unrestricted reference can put the spin-up electron in $a$ and the spin-down electron in $b$. At large $R$ the spin-up orbital energies are
\begin{align}
\varepsilon_a&=\left(E_{\rm at}-\frac1R\right)+\frac1R=E_{\rm at},\\
\varepsilon_b&=\left(E_{\rm at}-\frac1R\right)+U+\frac1R=E_{\rm at}+U .
\end{align}
In $\varepsilon_b$, $U$ is the repulsion from the spin-down electron already on that atom, $1/R$ that from the spin-up electron on the other, and their exchange $(ab|ab)$ vanishes. The gap is now $U$. The double excitation swaps the two electrons between the atoms. Its coupling is the repulsion between two products, each formed from the occupied and the empty orbital of one spin. The two orbitals in each product sit on different atoms, so the coupling vanishes with the overlap while the denominator tends to $2U$, and $E_2\to0$. At finite $R$ the coupling is not simply $(ab|ab)$: the self-consistent orbitals are orthogonal and each carries a small admixture of the other atom's function, which contributes to the coupling and also vanishes with the overlap. The calculation at 20 bohr gives a gap of $0.775$ hartree and a negligible $E_2$. Both factors have changed: the denominator stays open and the numerator disappears. The price is that this determinant is, at large $R$, an equal mixture of singlet and triplet, not a pure spin state. At intermediate distances the energy suffers as well: in STO-3G unrestricted MP2 lies $0.042$ hartree above full CI at 2.5 bohr, where restricted MP2 is $0.030$ above, and $0.033$ above at 3 bohr; by 5 bohr its error is down to $0.001$.

\section{Where to stop}

Restricted MP2 first exceeds the full-CI correlation energy in magnitude where $K^2/D=K$, that is $K=D$, if the large-$R$ forms are used:
\begin{equation}
\tfrac12\left(U-\frac1R\right)=\frac2R\quad\Rightarrow\quad R=\frac5U=6.5\ \text{bohr}.
\end{equation}
The computed crossing is at $6.6$ bohr; the estimate neglects the remaining overlap terms. This distance is not a limit of validity. MP2 recovers $64\%$ of the full-CI correlation energy at 1.4 bohr, $52\%$ at 3 bohr, $69\%$ at 5 bohr and $169\%$ at 10 bohr. The agreement at $6.6$ bohr is the crossing of a falling line with a curve that levels off.

The amplitude $K/D$ is a better warning sign, because it grows steadily over the distances computed: it is $0.07$ at 1.4 bohr, $0.22$ at 3 bohr and $0.60$ at 5 bohr. A small amplitude does not by itself make MP2 accurate: at 1.4 bohr the third-order term is still $E_3/E_2=-W/D=0.37$ of the second. Once the amplitude is no longer small (the series already diverges beyond $K/D\approx0.36$ in STO-3G), the two configurations should be mixed by diagonalisation, or the spin-broken reference accepted with its loss of spin purity and its energy error at intermediate distances. These distances hold for STO-3G, and the derivation covers one fixed function per atom; larger basis sets add excitations that are not treated here, and they move the numbers: in cc-pVDZ, cc-pVTZ and aug-cc-pVDZ the crossing with full CI lies at $9.1$, $9.4$ and $9.8$ bohr, and the largest first-order amplitude at 5 bohr is $0.32$--$0.36$ instead of $0.60$. The tabulated minimal-basis values are in the numerical output below.

\section*{Table of computed values}
\begin{verbatim}
H2, STO-3G; energies in hartree, R in bohr
atomic energy E_at = -0.46658 hartree
on-site repulsion U = 0.77461 hartree
R      gap       K         E2         E2 large-R law
 1.4  1.24847  0.18126  -0.01316  -0.00064
 3.0  0.53583  0.23512  -0.05158  -0.07302
 5.0  0.24144  0.28773  -0.17145  -0.20636
10.0  0.10011  0.33730  -0.56824  -0.56887
20.0  0.05000  0.36230  -1.31263  -1.31263
40.0  0.02500  0.37480  -2.80955  -2.80955
80.0  0.01250  0.38105  -5.80805  -5.80806
R      E3        full-CI corr.   h_uu-h_gg   K/D (no unit)
 1.4  -0.00485  -0.02056  0.777195  0.0726
 3.0  -0.02975  -0.09988  0.211650  0.2194
 5.0  -0.14137  -0.24847  0.035430  0.5959
10.0  -0.56762  -0.33719  0.000089  1.6847
20.0  -1.31263  -0.36230  0.000000  3.6230
40.0  -2.80955  -0.37480  0.000000  7.4961
80.0  -5.80805  -0.38105  0.000000  15.2421
R      RHF total   RHF+MP2 total
 1.4  -1.11671  -1.12987
 3.0  -0.88528  -0.93686
 5.0  -0.68642  -0.85787
10.0  -0.59597  -1.16421
20.0  -0.57086  -1.88350
40.0  -0.55836  -3.36791
80.0  -0.55211  -6.36017
two separate atoms, 2 E_at = -0.93316 hartree
R = 20 bohr: eps_g = -0.10428 hartree
R = 20 bohr: eps_u = -0.05428 hartree
R = 20 bohr: W = -0.10000 hartree
STO-3G: U = 0.77461 hartree
  limiting slope -U^2/8 = -0.07500 hartree/bohr
  MP2 slope, 40 to 80 bohr = -0.07496 hartree/bohr
one Gaussian: U = 0.60021 hartree
  limiting slope -U^2/8 = -0.04503 hartree/bohr
  MP2 slope, 40 to 80 bohr = -0.04499 hartree/bohr
single-Gaussian exponent = 0.28294 bohr^-2
STO-3G limiting slope = -3.857 eV/angstrom
MP2 overshoots full CI beyond R = 6.598 bohr
large-R estimate of that distance, 5/U = 6.455 bohr
unrestricted, R = 20 bohr: gap = 0.77461 hartree
unrestricted, R = 20 bohr: |E2| = 1.5e-58 hartree
\end{verbatim}
